# Non-Abelian wave-packet motion and anomalous velocity of holes in the Luttinger model: a numerical check

```python
"""
Result under test: anomalous velocity of holes in the spherical Luttinger model,
    v_anom = < L (2 L^2 - 7/2) > (dk/dt x k) / k^3,   L = helicity = k.S/|k|,
with S the spin-3/2 matrices, k the wave vector and hbar dk/dt = e E.
Heavy holes: |L| = 3/2 (lower hole energy).  Light holes: |L| = 1/2.
Heavy-hole helicity is conserved; light-hole helicity that starts at +1/2 or -1/2
varies as cos(2 theta) when the direction of k turns by theta in a plane.
g1, g2, g3 are Luttinger parameters; g is their spherical average (g2 = g3 = g).
Berry curvature: Omega_ij = d_i A_j - d_j A_i - i [A_i, A_j], A_i = i <u|d_i u>.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm


def spin_matrices(s):
    m = np.arange(s, -s - 1, -1)
    raising = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(raising + raising.T) / 2,
                     (raising - raising.T) / 2j,
                     np.diag(m)], dtype=complex)


S = spin_matrices(1.5)
ONE4 = np.eye(4)
CYCLIC = ((1, 2), (2, 0), (0, 1))

# ---------------- inputs: rough values for p-type GaAs ----------------
g1, g2, g3 = 7.0, 2.1, 2.9
g = (2 * g2 + 3 * g3) / 5
k0 = 0.5                   # 1/nm
field_MV_cm = 0.01
temperature = 300.0        # K
mobility = 400.0           # cm^2/(V s)
split_off = 0.34           # eV
band_gap = 1.42            # eV
electron_mass = 0.067      # free-electron masses
phonon_energy = 0.036      # eV, longitudinal optical

force = field_MV_cm * 0.1  # eV/nm for unit charge
hbar_eVs = const.hbar / const.e
hb2m0 = const.hbar**2 / const.m_e / const.e * 1e18   # hbar^2/m0 in eV nm^2


def luttinger(k, a2, a3):
    """Cubic Luttinger Hamiltonian in units hbar^2/m0."""
    h = (g1 + 2.5 * a2) * np.dot(k, k) * ONE4.astype(complex)
    for i in range(3):
        h -= 2 * a2 * k[i]**2 * S[i] @ S[i]
    for i, j in CYCLIC:
        h -= 2 * a3 * k[i] * k[j] * (S[i] @ S[j] + S[j] @ S[i])
    return h / 2


def projector(hamiltonian, k, first):
    vec = np.linalg.eigh(hamiltonian(k))[1][:, first:first + 2]
    return vec @ vec.conj().T


def curvature(hamiltonian, k, first):
    """Curvature vector (matrices) of the doublet starting at level 'first'."""
    step = 1e-4 * np.linalg.norm(k)
    p = projector(hamiltonian, k, first)
    dp = []
    for i in range(3):
        d = np.zeros(3)
        d[i] = step
        dp.append((projector(hamiltonian, k + d, first)
                   - projector(hamiltonian, k - d, first)) / (2 * step))
    return [1j * p @ (dp[i] @ dp[j] - dp[j] @ dp[i]) @ p for i, j in CYCLIC]


def spherical(k):
    return luttinger(k, g, g)


# ---- spectrum and curvature at a generic wave vector ----
k_test = np.array([0.3, -0.5, 0.7])
k_abs = np.linalg.norm(k_test)
helicity = np.einsum('i,ijk->jk', k_test / k_abs, S)
charge_op = helicity @ (2 * helicity @ helicity - 3.5 * ONE4)
levels, vectors = np.linalg.eigh(spherical(k_test))
expected = k_abs**2 / 2 * np.array([g1 - 2*g, g1 - 2*g, g1 + 2*g, g1 + 2*g])
assert np.allclose(levels, expected, atol=1e-11)
curv_error = 0.0
for first in (0, 2):
    p = projector(spherical, k_test, first)
    omega = curvature(spherical, k_test, first)
    for axis in range(3):
        target = -k_test[axis] / k_abs**3 * p @ charge_op @ p
        curv_error = max(curv_error, np.abs(omega[axis] - target).max())
assert curv_error < 1e-5


# ---- curvature from a differentiated helicity frame ----
def connection(th, ph, cols, h=1e-3):
    def frame(a, b):
        return (expm(-1j * b * S[2]) @ expm(-1j * a * S[1]))[:, cols]
    u = frame(th, ph).conj().T
    a_th = 1j * u @ (frame(th + h, ph) - frame(th - h, ph)) / (2 * h)
    a_ph = 1j * u @ (frame(th, ph + h) - frame(th, ph - h)) / (2 * h)
    return a_th, a_ph


th, ph, h = 0.8, 0.5, 1e-3
frame_parts = {}
for name, cols, lam in (("heavy", [0, 3], 1.5), ("light", [1, 2], 0.5)):
    a_th, a_ph = connection(th, ph, cols)
    curl = ((connection(th + h, ph, cols)[1] - connection(th - h, ph, cols)[1])
            - (connection(th, ph + h, cols)[0]
               - connection(th, ph - h, cols)[0])) / (2 * h)
    comm = -1j * (a_th @ a_ph - a_ph @ a_th)
    q = lam * (2 * lam**2 - 3.5)
    target = -q * np.sin(th) * np.diag([1.0, -1.0])
    assert np.abs(curl + comm - target).max() < 1e-4
    frame_parts[name] = (curl[0, 0].real / np.sin(th),
                         comm[0, 0].real / np.sin(th))

# ---- velocity from first-order interband admixture, random spinors ----
rng = np.random.default_rng(4)
push = np.array([0.4, 0.9, -0.2])
grad = [(g1 + 2.5 * g) * k_test[i] * ONE4
        - g * k_abs * (helicity @ S[i] + S[i] @ helicity) for i in range(3)]
pushed = sum(push[i] * grad[i] for i in range(3))
for first in (0, 2):
    spinor = rng.normal(size=2) + 1j * rng.normal(size=2)
    u = vectors[:, first:first + 2] @ (spinor / np.linalg.norm(spinor))
    other = vectors[:, 2 - first:4 - first]
    gap = levels[2 - first] - levels[first]
    admixed = -1j * other @ (other.conj().T @ (pushed @ u)) / gap**2
    v_mix = np.array([2 * np.vdot(u, grad[i] @ admixed).real for i in range(3)])
    v_law = np.vdot(u, charge_op @ u).real * np.cross(push, k_test) / k_abs**3
    assert np.allclose(v_mix, v_law, atol=1e-10)


# ---- full four-component dynamics: k = k0 (1, 0, s), force along z ----
def evolve(lam, f):
    """f = force / (k0 * hbar^2 k0^2/m0); lengths in 1/k0."""
    start = np.linalg.eigh(S[0])[1][:, int(round(lam + 1.5))]

    def rhs(s, y):
        ks = S[0] + s * S[2]
        psi = y[:4]
        kpsi = ks @ psi
        hpsi = -g * (ks @ kpsi) + 1.25 * g * (1 + s * s) * psi
        vy = -2 * g * np.vdot(kpsi, S[1] @ psi).real
        return np.append(-1j * hpsi / f, vy / f)

    s = np.linspace(0, np.sqrt(3), 3000)
    sol = solve_ivp(rhs, (0, s[-1]), np.append(start, 0).astype(complex),
                    method='DOP853', t_eval=s, rtol=1e-9, atol=1e-11)
    assert sol.success
    psi, y = sol.y[:4], sol.y[4].real
    theta = np.arctan(s)
    hpsi = np.cos(theta) * (S[0] @ psi) + np.sin(theta) * (S[2] @ psi)
    hel = np.sum(psi.conj() * hpsi, axis=0).real
    heavy_part = (np.sum(np.abs(hpsi)**2, axis=0) - 0.25) / 2
    spin_z = np.sum(psi.conj() * (S[2] @ psi), axis=0).real
    assert np.abs(y - (spin_z - spin_z[0])).max() < 1e-5
    return theta, y, hel, heavy_part


def shift_law(lam, theta):
    s = np.sin(theta)
    return lam * s if abs(lam) > 1 else -3 * lam * (s - 2 * s**3 / 3)


def helicity_law(lam, theta):
    return lam + 0 * theta if abs(lam) > 1 else lam * np.cos(2 * theta)


f_example = force / (k0 * hb2m0 * k0**2)
end = {}
shift_errors = {}
for lam in (1.5, 0.5, -0.5, -1.5):
    errors = []
    for f in (f_example, f_example / 4):
        theta, y, hel, heavy_part = evolve(lam, f)
        errors.append(np.abs(y - shift_law(lam, theta)).max())
        assert np.abs(hel - helicity_law(lam, theta)).max() < 0.02
        if f == f_example:
            leak = 1 - heavy_part if abs(lam) > 1 else heavy_part
            end[lam] = (y[-1] / k0, hel[-1], leak.max())
    assert errors[0] < 0.06
    assert 3 < errors[0] / errors[1] < 5
    shift_errors[lam] = errors


# ---- neglected effects: cubic warping ----
def radial_strength(direction):
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    omega = curvature(lambda k: luttinger(k, g2, g3), n, 0)
    radial = sum(n[i] * omega[i] for i in range(3))
    return np.abs(np.linalg.eigvalsh(radial)).max()


warped = {d: radial_strength(d) for d in ((1, 0, 0), (1, 1, 0), (1, 1, 1))}
assert abs(warped[(1, 0, 0)] - 1.5 * (g3 / g2)**2) < 1e-4

# ---- neglected effects: split-off band, six-band spherical model ----
L1 = [np.kron(a, np.eye(2)) for a in spin_matrices(1)]
s1 = [np.kron(np.eye(3), a) for a in spin_matrices(0.5)]
spin_orbit = sum(L1[i] @ s1[i] for i in range(3))


def six_band(delta):
    def hamiltonian(k):
        kl = sum(k[i] * L1[i] for i in range(3))
        return (hb2m0 / 2 * ((g1 + 4 * g) * np.dot(k, k) * np.eye(6)
                             - 6 * g * kl @ kl)
                + delta * (np.eye(6) - 2 * spin_orbit) / 3)
    return hamiltonian


def six_band_charge(delta, first, lam):
    k = np.array([k0, 0.0, 0.0])
    radial = curvature(six_band(delta), k, first)[0] * k0**2
    return -np.trace(radial @ (L1[0] + s1[0])).real / (2 * lam)


heavy6 = six_band_charge(split_off, 0, 1.5)
light6 = six_band_charge(split_off, 2, 0.5)
assert abs(heavy6 - 1.5) < 1e-4
assert abs(six_band_charge(1e4, 2, 0.5) + 1.5) < 1e-3
light_energy6 = np.linalg.eigvalsh(six_band(split_off)([k0, 0, 0]))[2]

# ---- finite packet: Gaussian average of the curvature field k/k^3 ----
rel_width = 0.1
x, w = np.polynomial.hermite_e.hermegauss(16)
w = w / w.sum()
X, Y, Z = np.meshgrid(1 + rel_width * x, rel_width * x, rel_width * x,
                      indexing='ij')
W = w[:, None, None] * w[None, :, None] * w[None, None, :]
packet_ratio = np.sum(W * X / (X**2 + Y**2 + Z**2)**1.5)
assert abs(packet_ratio - 1) < 1e-6

# ---- example numbers ----
m_heavy, m_light = 1 / (g1 - 2 * g), 1 / (g1 + 2 * g)
e_heavy = hb2m0 * k0**2 / (2 * m_heavy)
e_light = hb2m0 * k0**2 / (2 * m_light)
separation = e_light - e_heavy
v_unit = const.hbar * k0 * 1e9 / const.m_e * 100           # cm/s
v_anom = 1.5 * force / (hbar_eVs * k0**2) * 1e-7           # cm/s
turn_time = hbar_eVs * k0 / force                          # s, 45 degree turn
tau = mobility * 1e-4 * m_heavy * const.m_e / const.e
theta_tau = np.arctan(tau / turn_time)
kT = const.k * temperature / const.e
k_thermal = np.sqrt(3 * m_heavy * kT / hb2m0)
decay = 2 * np.sqrt(hb2m0 / (2 * electron_mass * band_gap))
th60 = np.pi / 3

print(f"Luttinger g1, g2, g3 (rough): {g1}, {g2}, {g3}")
print(f"spherical average g: {g:.3f}")
print(f"k0: {k0} 1/nm;  field: {field_MV_cm} MV/cm;  T: {temperature:.0f} K")
print(f"heavy, light mass: {m_heavy:.3f}, {m_light:.4f} m0")
print(f"heavy, light energy: {e_heavy*1e3:.1f}, {e_light*1e3:.1f} meV")
print(f"heavy-light separation: {separation*1e3:.1f} meV")
print(f"force/(k0*separation): {force/(k0*separation):.4f}")
print(f"max curvature error, generic k: {curv_error:.1e} (k units)")
for name in ("heavy", "light"):
    a, b = frame_parts[name]
    print(f"{name} +helicity: curl {a:.3f}, commutator {b:.3f}, sum {a+b:.3f}")
print(f"heavy ordinary velocity: {v_unit/m_heavy:.3e} cm/s")
print(f"light ordinary velocity: {v_unit/m_light:.3e} cm/s")
print(f"anomalous speed at k0, both bands: {v_anom:.3e} cm/s")
print(f"time for 45 deg turn: {turn_time*1e12:.3f} ps")
print(f"time for 60 deg turn: {np.sqrt(3)*turn_time*1e12:.3f} ps")
print("After 60 deg turn, law | full dynamics:")
for lam in (1.5, 0.5, -0.5, -1.5):
    print(f" start helicity {lam:+.1f}: shift {shift_law(lam, th60)/k0:+.3f}"
          f" | {end[lam][0]:+.3f} nm")
    print(f"   helicity {helicity_law(lam, th60):+.3f} | {end[lam][1]:+.3f}")
print(f"light +1/2, helicity held fixed: {-1.5*np.sin(th60)/k0:+.3f} nm")
for lam in (1.5, 0.5):
    a, b = shift_errors[lam]
    print(f"max shift error {lam}: {a/k0:.4f} nm; at field/4: {b/k0:.4f} nm")
print(f"max transfer to other band, heavy: {end[1.5][2]:.2e}")
print(f"max transfer to other band, light: {end[0.5][2]:.2e}")
print(f"mobility (rough): {mobility:.0f} cm2/Vs; tau: {tau*1e12:.3f} ps")
print(f"turn of k in tau: {np.degrees(theta_tau):.1f} deg")
print(f"heavy +3/2 shift in tau: {shift_law(1.5, theta_tau)/k0:+.3f} nm")
print(f"light +1/2 shift in tau: {shift_law(0.5, theta_tau)/k0:+.3f} nm")
print(f" same, helicity held fixed: {-1.5*np.sin(theta_tau)/k0:+.3f} nm")
print(f"light helicity after tau: {helicity_law(0.5, theta_tau):+.3f}")
print(f"collision broadening hbar/tau: {hbar_eVs/tau*1e3:.1f} meV")
print(f"kT: {kT*1e3:.1f} meV; thermal heavy-hole k: {k_thermal:.2f} 1/nm")
print(f"optical phonon energy (rough): {phonon_energy*1e3:.0f} meV")
print("Warped heavy-hole radial curvature times k^2 (spherical 1.5):")
for d, value in warped.items():
    print(f" direction {d}: {value:.3f}")
print(f"split-off energy (rough): {split_off*1e3:.0f} meV")
print(f"six-band strength: heavy {heavy6:+.3f}, light {light6:+.3f}")
print(f"six-band light-hole energy: {light_energy6*1e3:.1f} meV")
print(f"packet k-width: {rel_width*k0:.3f} 1/nm")
print(f"packet r-width: {1/(2*rel_width*k0):.1f} nm")
print(f"packet-averaged curvature / central value: {packet_ratio:.6f}")
print(f"gap (rough): {band_gap} eV; tunnel length: {band_gap/force:.0f} nm")
print(f"midgap decay length, two-band: {decay:.2f} nm")
print("success")
```

Running it gives:

```
Luttinger g1, g2, g3 (rough): 7.0, 2.1, 2.9
spherical average g: 2.580
k0: 0.5 1/nm;  field: 0.01 MV/cm;  T: 300 K
heavy, light mass: 0.543, 0.0822 m0
heavy, light energy: 17.5, 115.8 meV
heavy-light separation: 98.3 meV
force/(k0*separation): 0.0203
max curvature error, generic k: 1.2e-08 (k units)
heavy +helicity: curl -1.500, commutator -0.000, sum -1.500
light +helicity: curl -0.500, commutator 2.000, sum 1.500
heavy ordinary velocity: 1.065e+07 cm/s
light ordinary velocity: 7.039e+07 cm/s
anomalous speed at k0, both bands: 9.116e+05 cm/s
time for 45 deg turn: 0.329 ps
time for 60 deg turn: 0.570 ps
After 60 deg turn, law | full dynamics:
 start helicity +1.5: shift +2.598 | +2.588 nm
   helicity +1.500 | +1.499
 start helicity +0.5: shift -1.299 | -1.288 nm
   helicity -0.250 | -0.249
 start helicity -0.5: shift +1.299 | +1.288 nm
   helicity +0.250 | +0.249
 start helicity -1.5: shift -2.598 | -2.588 nm
   helicity -1.500 | -1.499
light +1/2, helicity held fixed: -2.598 nm
max shift error 1.5: 0.0610 nm; at field/4: 0.0153 nm
max shift error 0.5: 0.0609 nm; at field/4: 0.0153 nm
max transfer to other band, heavy: 1.23e-03
max transfer to other band, light: 1.23e-03
mobility (rough): 400 cm2/Vs; tau: 0.124 ps
turn of k in tau: 20.6 deg
heavy +3/2 shift in tau: +1.055 nm
light +1/2 shift in tau: -0.968 nm
 same, helicity held fixed: -1.055 nm
light helicity after tau: +0.376
collision broadening hbar/tau: 5.3 meV
kT: 25.9 meV; thermal heavy-hole k: 0.74 1/nm
optical phonon energy (rough): 36 meV
Warped heavy-hole radial curvature times k^2 (spherical 1.5):
 direction (1, 0, 0): 2.861
 direction (1, 1, 0): 1.233
 direction (1, 1, 1): 1.024
split-off energy (rough): 340 meV
six-band strength: heavy +1.500, light -1.217
six-band light-hole energy: 100.1 meV
packet k-width: 0.050 1/nm
packet r-width: 10.0 nm
packet-averaged curvature / central value: 1.000000
gap (rough): 1.42 eV; tunnel length: 1420 nm
midgap decay length, two-band: 1.27 nm
success
```
